**Frozen PBE core in LDA calculations: atomic constant and environment-dependent remainder**

The program compares self-consistent energies of the GaN molecule and of spherical atoms, with the Ga core either relaxed or frozen. $K$ is the energy by which the PBE core raises the LDA energy of the Ga atom, $D_0$ is the ordinary frozen-core error in the molecule, and $M$ is the further error of the energy difference caused by the mismatch, with a linear part $L$ and a curvature part $Q$. It asserts that the atomic error has no slope at the LDA core and grows quadratically, that the formula for $L$ agrees with numerical derivatives of self-consistent energies, and that $M$ agrees with $L+Q$. It also asserts that $D_0$ is positive, that $|L|$ respects the bound $2\sqrt{K_XD_0}$ within a 10% margin, where $K_X$ is the curvature constant in the molecule, and that $|M|$ stays below a quarter of $K$ for the 1s–3p core. A last pair of assertions checks that doubling a small change of the 4p occupation roughly doubles $L$ and quadruples $D_0$. For the 1s–3p core the output gives $K=88.7$ meV, $D_0=3.10$ meV and $M=0.63$ meV; freezing 3d as well gives 112.7, 40.4 and 5.23 meV. These values belong to the finite basis used here. Most of the 3.10 meV is a basis-set effect: a Ga atom beside the nitrogen basis functions alone, without the N nucleus and electrons, already has a frozen-core error of 2.77 meV. The numbers therefore don't establish that the physical $D_0$ exceeds $M$ for the 1s–3p core. Using the PBE core in the molecule and the LDA core in the atom leaves $K$ uncancelled and raises the error for the 1s–3p core from 3.7 to 92.5 meV.

## Numerical verification

```python
"""
Result under test: a frozen core made with functional A (PBE), used in
calculations with functional B (LDA), changes an energy difference by
    D0 + M,   M = L + Q,
while the reference atom is shifted by a constant K of second order in the
core mismatch.
  K  : E_atom[A core] - E_atom[B core]
  D0 : ordinary frozen-core error, E_mol[B core] - E_mol[relaxed core]
  M  : (E_mol[A core] - E_mol[B core]) - K, the mismatch remainder
  L  : part of M linear in the mismatch, 2 Tr[c'^T (2 - S D) F c]
  Q  : part of M quadratic in the mismatch (change of curvature)
S overlap, D density matrix, F Fock matrix, c core orbitals, c' their
derivative along the path from the B core (lambda=0) to the A core (lambda=1).
System: GaN diatomic molecule and spherical Ga and N atoms, spin-restricted,
non-relativistic. Only the Ga core is frozen. Energies inside are in hartree.
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, ao2mo, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
MEV = 1000.0 * EV
LDA = "lda_x,lda_c_pw"
PBE = "gga_x_pbe,gga_c_pbe"
BOND = 2.0  # angstrom


def even_tempered(l, smallest, ratio, count):
    return [[l, [smallest * ratio**k, 1.0]] for k in range(count)]


BASIS = {
    "Ga": even_tempered(0, 0.05, 2.9, 14) + even_tempered(1, 0.05, 2.9, 10)
    + even_tempered(2, 0.2, 2.9, 6),
    "N": even_tempered(0, 0.1, 3.0, 10) + even_tempered(1, 0.1, 3.0, 5)
    + even_tempered(2, 0.8, 3.0, 1),
}
# symmetry block of each real harmonic about the z axis:
# 0 sigma, 1 pi_x, 2 pi_y, 3 delta_xy, 4 delta_x2-y2
HARMONIC_BLOCK = {0: [0], 1: [1, 2, 0], 2: [3, 2, 0, 1, 4]}


class System:
    """Integrals, grid and energy functional of an atom or linear molecule."""

    def __init__(self, atoms, odd, gradients):
        self.mol = mol = gto.M(atom=atoms, basis=BASIS, spin=odd, verbose=0)
        self.n = n = mol.nao_nr()
        label = []
        for shell in range(mol.nbas):
            label += (HARMONIC_BLOCK[mol.bas_angular(shell)]
                      * mol.bas_nctr(shell))
        label = np.array(label)
        self.blocks = [np.where(label == b)[0] for b in range(5)]
        self.S = mol.intor("int1e_ovlp")
        self.h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        s, u = np.linalg.eigh(self.S)
        self.X = (u / np.sqrt(s)) @ u.T
        # Coulomb integrals are needed only for pairs within one block
        i, j = np.tril_indices(n)
        keep = label[i] == label[j]
        self.i, self.j = i[keep], j[keep]
        pair = np.where(keep)[0]
        eri = ao2mo.restore(4, mol.intor("int2e", aosym="s8"), n)
        self.G = eri[np.ix_(pair, pair)]
        del eri
        grid = dft.gen_grid.Grids(mol)
        grid.atom_grid = {"Ga": (100, 194), "N": (70, 194)}
        grid.build()
        used = np.abs(grid.weights) > 0
        self.w = grid.weights[used]
        ao = dft.numint.eval_ao(mol, grid.coords[used],
                                deriv=1 if gradients else 0)
        ao = ao if gradients else ao[None]
        self.ao = [[np.ascontiguousarray(a[:, b]) for a in ao]
                   for b in self.blocks]

    def xc(self, dm, name):
        """Exchange-correlation energy and matrix."""
        gga = name == PBE
        half = [a[0] @ dm[np.ix_(b, b)] for a, b in zip(self.ao, self.blocks)]
        comps = [sum(np.einsum("gi,gi->g", t, a[k])
                     for t, a in zip(half, self.ao))
                 for k in range(4 if gga else 1)]
        rho = comps[0]
        if gga:
            grad = [2.0 * c for c in comps[1:]]
            exc, vxc = dft.libxc.eval_xc(name, np.array([rho] + grad),
                                         spin=0, deriv=1)[:2]
        else:
            exc, vxc = dft.libxc.eval_xc(name, rho, spin=0, deriv=1)[:2]
        V = np.zeros((self.n, self.n))
        for a, b in zip(self.ao, self.blocks):
            m = a[0] * (0.5 * self.w * vxc[0])[:, None]
            if gga:
                for k in range(3):
                    m += a[k + 1] * (2 * self.w * vxc[1] * grad[k])[:, None]
            m = a[0].T @ m
            V[np.ix_(b, b)] = m + m.T
        return self.w @ (rho * exc), V

    def energy_fock(self, dm, name):
        i, j = self.i, self.j
        jv = self.G @ (dm[i, j] * np.where(i == j, 1.0, 2.0))
        J = np.zeros_like(dm)
        J[i, j] = jv
        J[j, i] = jv
        exc, V = self.xc(dm, name)
        energy = (np.sum(dm * self.h) + 0.5 * np.sum(dm * J) + exc
                  + self.mol.energy_nuc())
        return energy, self.h + J + V

    def fill(self, F, occ):
        """Fill the lowest orbitals of every symmetry block."""
        dm, orbitals = np.zeros_like(F), []
        for b, o in zip(self.blocks, occ):
            c = np.zeros((self.n, len(b)))
            c[b] = eigh(F[np.ix_(b, b)], self.S[np.ix_(b, b)])[1]
            k = len(o)
            dm += (c[:, :k] * np.array(o, dtype=float)) @ c[:, :k].T
            orbitals.append(c)
        return dm, orbitals

    def solve(self, occ, dm, core=None, name=LDA):
        """Self-consistent energy, all orbitals free or with frozen core."""
        S, diis = self.S, lib.diis.DIIS()
        diis.space = 8
        if core is not None:
            P = core @ core.T
            R = np.eye(self.n) - P @ S
            low = 1000.0 * S @ P @ S  # puts the frozen core lowest
        for cycle in range(80):
            energy, F = self.energy_fock(dm, name)
            A = F if core is None else R.T @ F @ R - low
            if cycle > 0:
                err = A @ dm @ S
                err = self.X @ (err - err.T) @ self.X
                if np.abs(err).max() < 2e-6:
                    return energy, dm, F, self.fill(A, occ)[1]
                A = diis.update(A, xerr=err)
            dm = self.fill(A, occ)[0]
        raise AssertionError("self-consistency not reached")


def gallium_occupation(p_electrons):
    p = p_electrons / 3.0
    return [[2] * 7 + [p], [2] * 3 + [p], [2] * 3 + [p], [2], [2]]


def take_core(orbitals, counts):
    return np.hstack([c[:, :k] for c, k in zip(orbitals, counts)])


def align(core_b, core_a, S):
    """Rotate the A core within itself to lie closest to the B core."""
    x, sigma, yt = np.linalg.svd(core_b.T @ S @ core_a)
    return core_a @ yt.T @ x.T, sigma


def core_on_path(core_b, core_a, lam, S):
    y = core_b + lam * (core_a - core_b)
    e, u = np.linalg.eigh(y.T @ S @ y)
    return y @ (u / np.sqrt(e)) @ u.T


def slope_formula(system, dm, F, core_b, core_a):
    rest = 2.0 * np.eye(system.n) - system.S @ dm
    return 2.0 * np.sum(core_a * (rest @ F @ core_b))


# ---------- all-electron references ----------
ga = System("Ga 0 0 0", 1, True)
ni = System("N 0 0 0", 1, False)
gan = System(f"Ga 0 0 0; N 0 0 {BOND}", 0, False)
OCC_GA = gallium_occupation(1.0)
OCC_N = [[2, 2, 1], [1], [1], [], []]
OCC_GAN = [[2] * 10, [2] * 3 + [1], [2] * 3 + [1], [2], [2]]


def guess(system):
    return np.array(scf.hf.init_guess_by_minao(system.mol))


e_ga, dm_ga, _, orb_lda = ga.solve(OCC_GA, guess(ga))
e_ga_pbe, _, _, orb_pbe = ga.solve(OCC_GA, dm_ga, name=PBE)
e_n, dm_n, _, _ = ni.solve(OCC_N, guess(ni))
e_mol, dm_mol, _, _ = gan.solve(OCC_GAN, block_diag(dm_ga, dm_n))
reaction = e_mol - e_ga - e_n

print("Target functional LDA, Ga core generated with PBE")
print(f"Ga-N distance: {BOND:.2f} angstrom")
print(f"basis functions: Ga {ga.n}, N {ni.n}, GaN {gan.n}")
print(f"Ga atom, LDA total energy: {e_ga * EV:.3f} eV")
print(f"Ga atom, PBE minus LDA total energy: {(e_ga_pbe - e_ga) * EV:.3f} eV")
print(f"E(GaN)-E(Ga)-E(N), all electrons relaxed: {reaction * EV:.4f} eV")

# ---------- frozen cores ----------
STEP = 0.1
CORES = {"1s-3p": [5, 2, 2, 0, 0], "1s-3d": [6, 3, 3, 1, 1]}
for name, counts in CORES.items():
    core_b = take_core(orb_lda, counts)
    core_a, sigma = align(core_b, take_core(orb_pbe, counts), ga.S)
    pad = np.zeros((ni.n, core_b.shape[1]))
    atom, mol = {}, {}
    start_atom, start_mol = dm_ga, dm_mol
    for lam in (0.0, STEP, -STEP, 1.0):
        core = core_on_path(core_b, core_a, lam, ga.S)
        ra = ga.solve(OCC_GA, start_atom, core)
        rm = gan.solve(OCC_GAN, start_mol, np.vstack([core, pad]))
        atom[lam], mol[lam] = ra[0], rm[0]
        if lam == 0.0:
            start_atom, start_mol = ra[1], rm[1]
            L = slope_formula(gan, rm[1], rm[2], np.vstack([core_b, pad]),
                              np.vstack([core_a, pad]))
            L_atom = slope_formula(ga, ra[1], ra[2], core_b, core_a)

    def slope(e):
        return (e[STEP] - e[-STEP]) / (2 * STEP)

    def curvature(e):
        return (e[STEP] + e[-STEP] - 2 * e[0.0]) / (2 * STEP**2)

    K = atom[1.0] - atom[0.0]
    D0 = mol[0.0] - e_mol
    M = mol[1.0] - mol[0.0] - K
    Q = curvature(mol) - curvature(atom)
    L_numeric = slope(mol) - slope(atom)
    bound = 2.0 * np.sqrt(curvature(mol) * D0)
    wrong = mol[1.0] - atom[0.0] - e_n  # A core in molecule, B core in atom
    displaced = 2.0 * np.sum(1.0 - sigma**2)

    print(f"--- frozen Ga core {name}, {2 * core_b.shape[1]} electrons ---")
    print(f"electrons of PBE core outside LDA core space: {displaced:.3e}")
    print(f"K, constant per Ga atom: {K * MEV:.3f} meV")
    print(f"K from small displacements: {curvature(atom) * MEV:.3f} meV")
    print(f"slope in the atom, numerical: {slope(atom) * MEV:.5f} meV")
    print(f"D0, frozen-core error with LDA core: {D0 * MEV:.4f} meV")
    print(f"L, linear term, formula: {L * MEV:.4f} meV")
    print(f"L, linear term, numerical: {L_numeric * MEV:.4f} meV")
    print(f"Q, change of curvature: {Q * MEV:.4f} meV")
    print(f"M, mismatch remainder at full mismatch: {M * MEV:.4f} meV")
    print(f"bound on |L|: {bound * MEV:.4f} meV")
    print(f"|M|/K: {abs(M) / K:.5f}")
    print(f"D0+M, total error of the difference: {(D0 + M) * MEV:.4f} meV")
    print(f"error if PBE and LDA cores are mixed: "
          f"{(wrong - reaction) * MEV:.3f} meV")

    # the atom's own core is already the relaxed one
    assert abs(atom[0.0] - e_ga) < 1e-8
    # atomic error: no slope, quadratic growth
    assert K > 0 and abs(L_atom) < 1e-3 * K + 1e-7
    assert abs(slope(atom)) < 0.01 * K + 1e-8
    assert abs(curvature(atom) - K) < 0.05 * K
    # linear term: self-consistent energies against the formula
    assert abs(L_numeric - L) < 0.03 * abs(L) + 2e-8
    # full remainder against its expansion for small displacements
    assert abs(M - L - Q) < 0.1 * (abs(L) + abs(Q)) + 2e-7
    # freezing raises the energy, and positive curvature bounds L
    assert D0 > 0 and abs(L) < 1.1 * bound
    if name == "1s-3p":
        assert abs(M) < 0.25 * K
        dm_core = 2.0 * core_a @ core_a.T
        label_constant = ga.xc(dm_core, PBE)[0] - ga.xc(dm_core, LDA)[0]
        print(f"Exc_PBE-Exc_LDA of the core density alone: "
              f"{label_constant * EV:.3f} eV")

# ---------- scaling with the strength of the environment ----------
# core_b, core_a are now the 1s-3d cores; x electrons leave the 4p shell
print("--- Ga atom with x electrons removed from 4p, core 1s-3d ---")
linear, ordinary = [], []
for x in (0.05, 0.10):
    occ = gallium_occupation(1.0 - x)
    e_free, dm_free, _, _ = ga.solve(occ, dm_ga)
    e_frozen, dm_x, F_x, _ = ga.solve(occ, dm_free, core_b)
    linear.append(slope_formula(ga, dm_x, F_x, core_b, core_a))
    ordinary.append(e_frozen - e_free)
    print(f"x = {x:.2f}: L = {linear[-1] * MEV:.5f} meV, "
          f"D0 = {ordinary[-1] * MEV:.5f} meV")
ratio_L = linear[1] / linear[0]
ratio_D0 = ordinary[1] / ordinary[0]
print(f"doubling x multiplies L by {ratio_L:.3f} and D0 by {ratio_D0:.3f}")
assert abs(ratio_L - 2.0) < 0.2
assert abs(ratio_D0 - 4.0) < 0.6

print("no test failed")
```

Printed output:

```
Target functional LDA, Ga core generated with PBE
Ga-N distance: 2.00 angstrom
basis functions: Ga 74, N 30, GaN 104
Ga atom, LDA total energy: -52282.281 eV
Ga atom, PBE minus LDA total energy: -74.404 eV
E(GaN)-E(Ga)-E(N), all electrons relaxed: -4.7320 eV
--- frozen Ga core 1s-3p, 18 electrons ---
electrons of PBE core outside LDA core space: 6.828e-05
K, constant per Ga atom: 88.725 meV
K from small displacements: 88.730 meV
slope in the atom, numerical: -0.00003 meV
D0, frozen-core error with LDA core: 3.1022 meV
L, linear term, formula: 0.6362 meV
L, linear term, numerical: 0.6362 meV
Q, change of curvature: -0.0069 meV
M, mismatch remainder at full mismatch: 0.6293 meV
bound on |L|: 33.1802 meV
|M|/K: 0.00709
D0+M, total error of the difference: 3.7314 meV
error if PBE and LDA cores are mixed: 92.456 meV
Exc_PBE-Exc_LDA of the core density alone: -77.918 eV
--- frozen Ga core 1s-3d, 28 electrons ---
electrons of PBE core outside LDA core space: 1.223e-04
K, constant per Ga atom: 112.687 meV
K from small displacements: 112.691 meV
slope in the atom, numerical: -0.00001 meV
D0, frozen-core error with LDA core: 40.4260 meV
L, linear term, formula: 5.2447 meV
L, linear term, numerical: 5.2447 meV
Q, change of curvature: -0.0182 meV
M, mismatch remainder at full mismatch: 5.2264 meV
bound on |L|: 134.9804 meV
|M|/K: 0.04638
D0+M, total error of the difference: 45.6525 meV
error if PBE and LDA cores are mixed: 158.339 meV
--- Ga atom with x electrons removed from 4p, core 1s-3d ---
x = 0.05: L = -0.06483 meV, D0 = 0.00886 meV
x = 0.10: L = -0.14199 meV, D0 = 0.03787 meV
doubling x multiplies L by 2.190 and D0 by 4.276
no test failed
```
